# Where the Ziegler-Biersack-Littmark potential is locally inverse-square

## Question

When a fast ion passes close to an atom of a solid, the two nuclei repel each other through the screen of their electrons. The Ziegler-Biersack-Littmark (ZBL) potential describes this repulsion for all pairs of elements with one screening function. In atomic units, where the elementary charge, the electron mass, $\hbar$ and $4\pi\varepsilon_0$ equal one, it reads

$$V(r)=\frac{Z_1Z_2}{r}\,\varphi(x),\qquad x=\frac ra,\qquad a=\frac{0.8854}{Z_1^{0.23}+Z_2^{0.23}},$$

$$\varphi(x)=\sum_{i=1}^{4}c_i\,e^{-d_ix}.$$

Here $Z_1$ and $Z_2$ are the atomic numbers, $r$ is the distance between the nuclei and $a$ is the universal screening length. The constants are

| $i$ | 1 | 2 | 3 | 4 |
|---|---|---|---|---|
| $c_i$ | 0.1818 | 0.5099 | 0.2802 | 0.02817 |
| $d_i$ | 3.2 | 0.9423 | 0.4029 | 0.2016 |

The local exponent of the potential is defined as

$$s=-\frac{d\ln V}{d\ln r}.$$

A pure power law $V\propto r^{-n}$ has $s=n$ everywhere. The potential is called locally inverse-square where $s=2$. This is a statement about the potential, not about the force.

For numerical work use the Bohr radius $0.5292$ Å and $e^2/(4\pi\varepsilon_0)=14.40$ eV Å.

## Part (a)

**Express $s$ through $\varphi$, and find the condition for $s=2$. Explain why its solution, measured in screening lengths, is the same for every pair of atoms.**

*Answer.* The logarithm of the potential is

$$\ln V=\ln(Z_1Z_2)-\ln r+\ln\varphi(r/a).$$

The first term is constant. The second contributes $-1$ to $d\ln V/d\ln r$. For the third, $a$ is fixed for a given pair, so $d\ln r=d\ln x$ and

$$\frac{d\ln\varphi}{d\ln r}=x\,\frac{d\ln\varphi}{dx}=\frac{x\varphi'(x)}{\varphi(x)}.$$

Changing the overall sign gives

$$s(x)=1-\frac{x\varphi'(x)}{\varphi(x)}.$$

Setting $s=2$ and multiplying by $\varphi$, which is positive, gives $-x\varphi'=\varphi$, or

$$h(x)\equiv\varphi(x)+x\varphi'(x)=0.$$

The charges have dropped out, and the screening length enters only through $x$. Any root $x^*$ is therefore a pure number fixed by the eight constants in the table. The distance in ordinary units, $r^*=x^*a$, does depend on the pair.

Two limits show that a root must exist. As $x\to0$ the term $x\varphi'/\varphi$ vanishes and $s\to1$, the bare Coulomb law. At large $x$ the slowest exponential dominates, $\varphi'/\varphi\to-d_4$, and $s\to1+d_4x$, which grows without limit. Since $s$ is continuous, it passes through 2.

The value of the root depends on the shape of the screening. For a single exponential, $\varphi=e^{-x}$, one has $s=1+x$ and the root is $x^*=1$. The ZBL function needs its own calculation.

## Part (b)

**Find $x^*$ to three significant figures.**

*Answer.* Newton's method needs the derivative of $h$. By the product rule,

$$h'(x)=\varphi'+\varphi'+x\varphi''=2\varphi'+x\varphi'',$$

with

$$\varphi'=-\sum_ic_id_ie^{-d_ix},\qquad \varphi''=\sum_ic_id_i^2e^{-d_ix}.$$

Take $x=1.6$ as a trial value. The sums are

$$\varphi=0.28146,\qquad\varphi'=-0.17323,\qquad\varphi''=0.13608.$$

Hence

$$h(1.6)=0.28146-1.6\times0.17323=0.00429,$$

$$h'(1.6)=-2\times0.17323+1.6\times0.13608=-0.1287.$$

The small value of $h$ shows that the trial is close to a root. One Newton step gives

$$x=1.6-\frac{0.00429}{-0.1287}=1.633.$$

Solving $h=0$ numerically to convergence gives $x^*=1.634$, so to three figures

$$x^*=1.63,\qquad \varphi(x^*)=0.276.$$

At this separation the electrons have reduced the Coulomb potential energy of the bare nuclei to about 28 per cent.

## Part (c)

**Show that this root is the only one for $x>0$. Deduce how $V(r)$ compares, at all distances, with the inverse-square law that matches it at $r^*$.**

*Answer.* Each term of $\varphi$ contributes $c_i(1-d_ix)e^{-d_ix}$ to $h$, so

$$h=\sum_ic_i(1-d_ix)e^{-d_ix},\qquad h'=\sum_ic_id_i(d_ix-2)e^{-d_ix}.$$

The $d_i$ decrease with $i$. This suggests dividing the axis at $2/d_2=2.12$, $1/d_3=2.48$ and $1/d_4=4.96$.

*First interval, $0<x\le2/d_2$.* Here $h$ falls steadily. In $h'$, terms 2, 3 and 4 are not positive, because $d_ix\le d_2x\le2$ for them. Only term 1 can be positive. With $u=d_1x$, the function $(u-2)e^{-u}$ has derivative $(3-u)e^{-u}$, so its maximum is $e^{-3}$, at $u=3$. Term 1 is thus at most

$$c_1d_1e^{-3}=0.0290.$$

The magnitude of term 3 is $c_3d_3(2-u)e^{-u}$ with $u=d_3x$. Its derivative with respect to $u$ is proportional to $(u-3)e^{-u}$, which is negative here, so the magnitude is smallest at the right-hand end, where it is $0.0550$. This exceeds $0.0290$, and therefore $h'<0$ throughout the interval.

*Second interval, $2/d_2\le x\le1/d_3$.* Now consider $h$ itself. Terms 1 and 2 are negative because $d_1x>1$ and $d_2x\ge2$. Terms 3 and 4 are not negative. They have the form $(1-u)e^{-u}$, whose derivative $(u-2)e^{-u}$ is negative for $u<2$, so their sum is largest at the left-hand end, where it is $0.0278$. The magnitude of term 2 is $c_2(u-1)e^{-u}$ with $u=d_2x\ge2$. It does not increase with $u$, since its derivative is proportional to $(2-u)e^{-u}$. Its smallest value is therefore at the right-hand end, $0.0658$. Hence $h<0$.

*Third interval, $1/d_3\le x\le1/d_4$.* Term 3 is no longer positive. Term 4 is at most its value at the left-hand end, $0.0085$. Term 2 has magnitude at least $0.0175$, its value at the right-hand end. Again $h<0$.

*Beyond $1/d_4$.* Every $d_ix$ exceeds one, so every term of $h$ is negative.

At the origin $h(0)=\varphi(0)=1.00007$. The small excess over one comes from the rounded constants and has no bearing on the argument. So $h$ starts positive, falls steadily to a negative value at $2/d_2$, and stays negative. It vanishes once.

For the comparison, note that $h$ is the derivative of $x\varphi$, and that

$$r^2V=Z_1Z_2\,r\,\varphi=Z_1Z_2\,a\,\bigl(x\varphi(x)\bigr).$$

The product $r^2V$ rises up to $r^*$ and falls afterwards, so $r^*$ is its global maximum. Writing $r^2V(r)\le r^{*2}V(r^*)$ and dividing by $r^2$ gives

$$V(r)\le V_t(r)\equiv V(r^*)\left(\frac{r^*}{r}\right)^2,$$

with equality only at $r^*$. On a plot of $\ln V$ against $\ln r$, $V_t$ is the tangent line of slope $-2$, and the curve lies below it on both sides. Inside $r^*$ the potential rises less steeply towards the nucleus than an inverse-square law. Outside, screening makes it fall more steeply.

## Part (d)

**Over what range of $x$ does the ZBL potential stay within 10 per cent of $V_t$? Is the force locally an inverse-cube law at $r^*$?**

*Answer.* The range depends on how fast $s$ changes. Put $g=-\varphi'/\varphi$, so that $s=1+xg$. The quotient rule gives

$$g'=-\frac{\varphi''}{\varphi}+\left(\frac{\varphi'}{\varphi}\right)^2=g^2-\frac{\varphi''}{\varphi}.$$

Therefore

$$\frac{ds}{d\ln x}=x(g+xg')=xg+(xg)^2-\frac{x^2\varphi''}{\varphi}.$$

At the root $xg=1$, and the slope there is

$$K=2-\frac{x^{*2}\varphi''(x^*)}{\varphi(x^*)}=0.727.$$

Let $\ell=\ln(x/x^*)$. Near the root $s\approx2+K\ell$. Since $d\ln V/d\ell=-s$, integration from $\ell=0$ gives

$$\ln\frac{V}{V(r^*)}\approx-2\ell-\tfrac12K\ell^2.$$

The term $-2\ell$ is the inverse-square law itself, so $\ln(V/V_t)\approx-\tfrac12K\ell^2$. Requiring $V\ge0.9\,V_t$ gives

$$|\ell|\le\sqrt{\frac{2\ln(1/0.9)}{K}}=\sqrt{\frac{0.2107}{0.727}}=0.538.$$

This is a factor $e^{0.538}=1.71$ in distance on either side of $r^*$. Solving $V=0.9\,V_t$ numerically with the full function gives

$$0.92\le x\le2.73.$$

The square root of the ratio of these limits is 1.72, close to the estimate. The window reaches a factor 1.78 inwards and 1.67 outwards. The quadratic approximation is symmetric in $\ell$ and cannot show this difference.

For the force, $F=-dV/dr=sV/r$. Its local exponent is

$$-\frac{d\ln F}{d\ln r}=-\frac1s\frac{ds}{d\ln r}+s+1,$$

which at $r^*$ equals $3-K/2=2.64$. The force is not locally inverse-cube there. A tangent power law matches the potential and its first derivative at $r^*$, while the exponent of the force also involves the second derivative.

## Part (e)

**Iron ions are implanted into indium phosphide with a beam energy of roughly 200 000 eV. For Fe-In and Fe-P collisions find $r^*$, $V(r^*)$, and the ion energy at which a head-on collision with an atom at rest just reaches $r^*$. Take masses of 55.85 u for Fe, 114.82 u for In and 30.97 u for P. Neglect energy given to electrons.**

*Answer.* For Fe-In, with $Z_1=26$ and $Z_2=49$,

$$a=\frac{0.8854\times0.5292}{26^{0.23}+49^{0.23}}=0.1027\ \text{Å},$$

$$r^*=1.634\times0.1027=0.168\ \text{Å}\quad(0.317\ \text{bohr}),$$

$$V(r^*)=\frac{26\times49\times14.40}{0.1678}\times0.2756\approx30\,100\ \text{eV}.$$

For Fe-P, with $Z_2=15$, the same steps give $a=0.1177$ Å and

$$r^*=0.192\ \text{Å}\quad(0.364\ \text{bohr}),\qquad V(r^*)\approx8050\ \text{eV}.$$

To find the ion energy, let an ion of mass $M_1$ and speed $v$ approach an atom of mass $M_2$ at rest. At closest approach both move with the same speed $w$, and momentum conservation gives $w=M_1v/(M_1+M_2)$. With $E=\tfrac12M_1v^2$, the kinetic energy at that moment is

$$\tfrac12(M_1+M_2)w^2=\frac{M_1}{M_1+M_2}E.$$

The rest of the energy is potential energy:

$$V(r_{\min})=\frac{M_2}{M_1+M_2}E,\qquad E=V(r_{\min})\left(1+\frac{M_1}{M_2}\right).$$

The initial potential energy is neglected because the ion starts far away. Setting $r_{\min}=r^*$,

$$E_{\text{Fe-In}}=30\,136\left(1+\frac{55.85}{114.82}\right)\approx44\,800\ \text{eV},$$

$$E_{\text{Fe-P}}=8046\left(1+\frac{55.85}{30.97}\right)\approx22\,600\ \text{eV}.$$

Both energies lie below the beam energy, so the ion starts above them and falls below them as it slows down. At the full 200 000 eV, a head-on collision turns at $0.071$ Å for Fe-In, where $s=1.54$, and at $0.051$ Å for Fe-P, where $s=1.38$. These turning points lie closer to the Coulomb regime. For Fe-In the 10 per cent window runs from $0.094$ to $0.280$ Å, which corresponds to head-on ion energies from about 127 000 down to 14 400 eV.

These energies apply to zero impact parameter. In a collision with impact parameter $b$, part of the relative energy $E_c$ remains in the sideways motion at closest approach, and $V(r_{\min})=E_c(1-b^2/r_{\min}^2)$. The potential reached is lower than in the head-on case, so the turning point lies farther out.

The inequality of part (c) also bounds the turning point. Replacing $V$ by the larger $V_t$ makes the ion turn too early. For Fe-In at 200 000 eV the tangent law gives

$$r_t=0.1678\sqrt{\frac{44\,795}{200\,000}}=0.079\ \text{Å},$$

compared with $0.071$ Å from the ZBL potential. The estimate is about 12 per cent too large, at a point already outside the window.

## Part (f)

**How does $r^*$ vary between elements, and how far can the results of part (e) be trusted for the real implantation?**

*Answer.* The screening length decreases as either atomic number grows, and $r^*$ decreases with it. For two hydrogen atoms $r^*=0.383$ Å; for two bismuth atoms it is $0.139$ Å. The power 0.23 is small, so a factor of 83 in both atomic numbers shortens the distance by a factor of only 2.8.

That $r^*/a$ is the same for all pairs is a property of the ZBL model, which gives every pair one screening function. Real pairs have their own electron shells. One measure of the uncertainty is the result of other published screening functions. The Kr-C and Molière functions, used here with the Firsov length

$$a_F=\frac{0.8854}{(\sqrt{Z_1}+\sqrt{Z_2})^{2/3}}$$

in atomic units, have their inverse-square points at $1.90\,a_F$ and $2.14\,a_F$. Relative to the ZBL values, $r^*$ changes as follows.

| Pair | Kr-C | Molière |
|---|---|---|
| Fe-In | +0.7 % | +13 % |
| Fe-P | +7 % | +20 % |

These are differences between models, not bounds on the error. They suggest that the second digit of $r^*$ is already uncertain for a real pair.

Iron implantation is used to make semi-insulating layers in InP. The beam energy taken here, and a substrate temperature of about 470 K, are rough values for such a process. Of the effects estimated for this example, the choice of screening function is the one that moves $r^*$. The others concern the energy balance of the collision:

- **Energy given to electrons.** The Firsov model, quoted here without derivation, gives a loss in atomic units of $0.35\,(Z_1+Z_2)^{5/3}v$ for a straight path through the centre at constant speed $v$. At the energies that reach $r^*$ this is about 2300 eV for Fe-In and 590 eV for Fe-P, or 5 and 3 per cent of the ion energy. Within that model these are upper estimates, because the relative speed falls to zero at the turning point. The loss is taken from the relative motion, and only the inward half of the path comes before the turning point. In the energy balance of part (e) the required ion energy therefore rises by at most $\tfrac12(1+M_1/M_2)$ times these losses, about 4 per cent for both pairs. This is a generous bound, not an estimate of the effect: the ion stops at $r^*$ without crossing the centre, and it is slowest where the electron clouds overlap most. The distance $r^*$, a property of the potential alone, does not change.
- **Neighbouring atoms.** With a rough lattice constant of 5.87 Å the bond length is 2.54 Å. The four nearest neighbours of the struck atom add a ZBL potential of about 4 eV at an In site and 6 eV at a P site, less than 0.1 per cent of $V(r^*)$ in both cases. ZBL is not reliable at a bond length, so these values give only the order of magnitude, a few eV, which is all the comparison needs.
- **Temperature.** At 470 K the thermal energy $k_BT$ is 0.04 eV, negligible beside the collision energies. Lattice vibration shifts the place where a collision happens, but not the dependence of $V$ on the distance between the two nuclei.

The model fails at distances comparable with a bond length. The ZBL potential is repulsive everywhere and cannot describe chemical binding. For Fe-In and Fe-P, $r^*$ is less than a tenth of the bond length in the crystal, well inside the region of close collisions. The hydrogen pair is less favourable: its $r^*$ is roughly half the bond length of the hydrogen molecule, so there the ZBL value describes the model more than the real pair.

The numerical output below gives the values with further digits.

## Numbers as computed

```
phi(0) = 1.00007
phi, phi', phi'' at x=1.6: 0.28146 -0.17323 0.13608
h, h' at x=1.6: 0.00429 -0.12874
x after one Newton step = 1.6333
x* = 1.63413  phi(x*) = 0.27562
2/d2, 1/d3, 1/d4 = 2.1225 2.4820 4.9603
h': term 1 max, |term 3| min = 0.0290 0.0550
h, 2/d2 to 1/d3: positive max, |term 2| min = 0.0278 0.0658
h, 1/d3 to 1/d4: positive max, |term 2| min = 0.0085 0.0175
K = ds/dlnx at x* = 0.7267
90% window in x: 0.920 to 2.730
window factor, estimate and numerical: 1.713 1.723
H-H r* = 0.3828 angstrom
Bi-Bi r* = 0.1386 angstrom
Kr-C, Moliere roots in Firsov lengths: 1.901 2.136
Fe mass = 55.85 u; rough beam energy = 200000 eV
rough InP lattice constant = 5.87 angstrom; bond = 2.542 angstrom
Fe-In target Z, mass = 49 114.82 u
Fe-In a = 0.1027 angstrom; r* = 0.1678 angstrom = 0.3171 bohr
Fe-In V(r*) = 30136 eV; head-on beam energy = 44795 eV
Fe-In full-beam turning point = 0.0711 angstrom, exponent 1.536
Fe-In 90% window: 0.094 to 0.280 angstrom
Fe-In head-on beam energies at window edges: 127294 14446 eV
Fe-In Kr-C r* = 0.1690 angstrom, shift +0.7 %
Fe-In Moliere r* = 0.1899 angstrom, shift +13.2 %
Fe-In electronic loss, upper estimate = 2284 eV, 5.1 % of beam energy
Fe-In Firsov/Lindhard-Scharff cross-section ratio = 1.017
Fe-In potential of four neighbours = 3.62 eV
Fe-P target Z, mass = 15 30.97 u
Fe-P a = 0.1177 angstrom; r* = 0.1924 angstrom = 0.3635 bohr
Fe-P V(r*) = 8046 eV; head-on beam energy = 22556 eV
Fe-P full-beam turning point = 0.0509 angstrom, exponent 1.378
Fe-P Kr-C r* = 0.2063 angstrom, shift +7.2 %
Fe-P Moliere r* = 0.2317 angstrom, shift +20.5 %
Fe-P electronic loss, upper estimate = 592 eV, 2.6 % of beam energy
Fe-P Firsov/Lindhard-Scharff cross-section ratio = 0.996
Fe-P potential of four neighbours = 5.91 eV
thermal energy at rough 470 K = 0.0405 eV
```
